# Mesh-motion settings in oxidation solvers: expansion, oxidant balance and geometric conservation

## What goes wrong

If the mesh of a solver for the oxidation of silicon is to follow the oxide, it must move, because the oxide grows at one end and is pushed outward at the other. Two wrong settings show what is at stake. Both are applied to the same ten-hour oxidation, worked out below.

If the oxide is allowed to fill only the space left by the silicon, with the silicon removed still counted from the oxygen that reacts, the calculation consumes 25% more silicon than it should. The wafer also loses 1.4 µg/cm² while taking in 29.8 µg/cm² of oxygen. If instead expansion is kept but concentrations are carried along with the mesh nodes without correction, the thickness changes by only $5\times10^{-7}$ of its value. Yet the error in the oxidant balance is 1.18 times the whole gain in dissolved oxidant.

The setting therefore contains three separate choices:

- Expansion, with atom balance, fixes the silicon-consumption fraction.
- An update in terms of face fluxes closes the oxidant balance.
- Geometric conservation, meaning that cell volumes change by what their faces sweep, keeps a uniform concentration uniform.

Neither of the last two supplies the first. A flux update alone does not keep a uniform concentration uniform. Geometric conservation, where it holds exactly, makes an update written in node values identical to the flux update, as shown below; where it fails, the flux update still closes the balance, but the node update in general does not.

## Expansion and the silicon fraction

Take one dimension, with $x$ increasing into silicon at rest. The oxide occupies $f<x<s$, where $f$ is its outer surface and $s$ the interface, and its thickness is $X=s-f$. Its density is fixed and stress is ignored. A dot denotes a time derivative.

Oxidant with concentration $C$ reacts at the interface at the rate $R=kC_s$ per area, where $C_s$ is the concentration there. Let $N_{ox}$ be the number of oxidant molecules needed per volume of oxide formed, and $N_{Si}$ the number needed per volume of silicon consumed. Then

$$\dot X=\frac{R}{N_{ox}},\qquad \dot s=\frac{R}{N_{Si}},\qquad \frac{ds}{dX}=\frac{N_{ox}}{N_{Si}}\equiv\alpha .$$

If one SiO₂ unit needs $m$ molecules, $N_{ox}=m/\Omega_{ox}$ and $N_{Si}=m/\Omega_{Si}$, where $\Omega$ is the volume per silicon atom in each solid. Hence $\alpha=\Omega_{Si}/\Omega_{ox}$. The factor $m$ cancels, so the fraction is the same for oxygen ($m=1$) and water ($m=2$) if the oxide density is the same. No property of the mesh enters.

A solver without expansion sets $\dot X=\dot s$. The two rate equations then require $N_{ox}=N_{Si}$, which is false. If the silicon count is kept right, oxide of the real density can hold only the fraction $\alpha$ of the reacted oxygen. If the oxide growth is kept right, it can hold only the fraction $\alpha$ of the removed silicon.

Since the oxide has fixed density and moves in one dimension, its velocity $v$ is uniform and equals that of its outer surface:

$$v=\dot f=\dot s-\dot X=-(1-\alpha)\dot X .$$

The minus sign means motion away from the silicon.

## The oxidant balance

Dissolved oxidant is carried by the oxide and diffuses through it with diffusivity $D$:

$$\frac{\partial C}{\partial t}+\frac{\partial}{\partial x}\left(vC-D\frac{\partial C}{\partial x}\right)=0 .$$

At a moving boundary the relevant flux is the one relative to that boundary. The outer surface moves with the oxide, so only diffusion remains there:

$$J_{gas}=h(C^*-C_f)=-D\left.\frac{\partial C}{\partial x}\right|_f .$$

Here $h$ is the gas transfer coefficient, $C_f$ the concentration just inside the surface, and $C^*$ its value in equilibrium with the gas.

At the interface, what arrives relative to the interface must react:

$$(v-\dot s)C_s-D\left.\frac{\partial C}{\partial x}\right|_s=kC_s .$$

Because $v-\dot s=-\dot X$, this becomes

$$-D\left.\frac{\partial C}{\partial x}\right|_s=(k+\dot X)C_s .$$

The term $\dot XC_s$ fills newly formed oxide with dissolved oxidant. Its size relative to the reaction is $\dot X/k=C_s/N_{ox}$, by $kC_s=N_{ox}\dot X$.

Now differentiate the dissolved amount, including the motion of both limits:

$$\frac{d}{dt}\int_f^s C\,dx=\int_f^s\frac{\partial C}{\partial t}dx+\dot sC_s-\dot fC_f .$$

The transport equation turns the integral into the flux at $f$ minus the flux at $s$. Combining these with the boundary terms gives the two relative fluxes, $J_{gas}$ and $kC_s$:

$$\frac{d}{dt}\int_f^s C\,dx=J_{gas}-kC_s,\qquad
\frac{d}{dt}\left(\int_f^s C\,dx+N_{ox}X\right)=J_{gas}.$$

The second equation follows by adding $N_{ox}\dot X=kC_s$. It is the balance a solver should reproduce: oxidant received is either dissolved or bound.

## The update on moving cells

Let cell $i$ have volume $V_i$ per area, and let its faces move with velocity $w$. Define $u=w-v$, the face velocity relative to the oxide. Applying the same differentiation to one cell gives

$$\frac{d(V_iC_i)}{dt}=-(F_R-F_L),\qquad F=-uC-D\frac{\partial C}{\partial x},$$

where $R$ and $L$ label the right and left faces. Primes denote values at the end of a time step $\Delta t$. The implicit flux form is

$$V_i'C_i'-V_iC_i+\Delta t(F_R'-F_L')=0 .$$

On an interior face between centres a distance $d$ apart,

$$F'=-u\left[\theta C_i'+(1-\theta)C_{i+1}'\right]+D\frac{C_i'-C_{i+1}'}{d},$$

where $\theta$ is the distance from the face to the right centre divided by $d$, the weight for linear interpolation.

The gas boundary has two resistances in series, the transfer resistance $1/h$ and half of the first cell. Eliminating $C_f$ from $h(C^*-C_f)=2D(C_f-C_1')/V_1'$ gives

$$J_{gas}=\frac{C^*-C_1'}{1/h+V_1'/(2D)} .$$

At the interface, let $b=2D/V_n'$ for the last cell and $U=(X'-X)/\Delta t$. Diffusion through the half cell must supply both reaction and filling:

$$b(C_n'-C_s)=(k+U)C_s,\qquad C_s=\frac{bC_n'}{b+k+U}.$$

The flux leaving the last cell through the moving interface is then $(k+U)C_s-UC_s=kC_s$.

The geometry depends on the answer, so each step is iterated. Guess the reacted amount $Q$ per area; set $s'=s+Q/N_{Si}$ and $X'=X+Q/N_{ox}$; place the faces; solve the tridiagonal equations; replace $Q$ by $\Delta t\,kC_s$; repeat until $Q$ settles.

Summed over cells, every interior flux appears once with each sign and cancels:

$$\sum_iV_i'C_i'-\sum_iV_iC_i=\Delta t(J_{gas}-kC_s).$$

With $N_{ox}(X'-X)=\Delta t\,kC_s$ the balance closes. This cancellation does not require the interior $u$ to be right. A closed balance is therefore no proof of correct transport.

## What geometric conservation adds

For each cell define the geometric defect

$$g_i=V_i'-V_i-\Delta t(w_R-w_L).$$

Since $v$ is uniform, $w_R-w_L=u_R-u_L$. Put a uniform concentration $c$ into the flux form of an interior cell. Diffusion vanishes and the left-hand side becomes

$$cV_i'-cV_i-c\,\Delta t(u_R-u_L)=c\,g_i .$$

A uniform state thus survives the step only if $g_i=0$.

There is another way to write the update, in terms of changes of node values. Subtract $C_i'g_i$ from the left-hand side of the flux form. The storage terms combine as

$$V_i'C_i'-V_iC_i-C_i'(V_i'-V_i)=V_i(C_i'-C_i),$$

and the terms with $u$ combine as

$$-\Delta t(u_RC_R'-u_LC_L')+\Delta t\,C_i'(u_R-u_L)
=-\Delta t\left[u_R(C_R'-C_i')-u_L(C_L'-C_i')\right].$$

Here $C_R'$ and $C_L'$ are face values. The diffusion terms are unchanged. Every term of this node form vanishes for a uniform state, whatever $g_i$ is. Its weakness is the balance: setting it to zero means that the flux form equals $C_i'g_i$ instead of zero, so each step creates the amount $\sum_iC_i'g_i$.

With $g_i=0$ in every cell the two forms are identical and have both properties. In one dimension this is achieved by the swept velocity

$$w=\frac{x'-x}{\Delta t}$$

at every face, because then $\Delta t(w_R-w_L)=(x_R'-x_R)-(x_L'-x_L)=V_i'-V_i$.

Two departures from this choice differ in severity. If $w$ is sampled at the start of the step, Taylor expansion gives $x'-x=\Delta t\,w+\tfrac12\Delta t^2\ddot x+\dots$, so $g_i$ is of order $\Delta t^2$. Over a fixed time there are of order $1/\Delta t$ steps, and the accumulated error is of order $\Delta t$. It fades with refinement. If mesh transport is dropped altogether, $u=0$ and the defect is the whole volume change $V_i'-V_i$, of order $\Delta t$ per step. The accumulated error then does not fade.

A closed slab of unit length separates the two properties. Its oxide is at rest, its ends are fixed, and its 40 cells slosh according to $x_j=\xi_j+0.1\sin(2\pi t)\sin(\pi\xi_j)$, with $D=0.05$, until $t=0.75$ in 100 steps. With sampled velocities, the flux form conserves mass to rounding error but leaves an initially uniform $C=1$ wrong by as much as 0.0072 at the final time; the error is larger earlier in the run. The node form keeps the uniform state, but starting from $C=1+0.5\cos\pi x$ it has changed the total mass, initially 1, by 0.0019 at the final time. With swept velocities both errors are at rounding level in both forms.

The second starting state has the exact solution $1+0.5\cos(\pi x)e^{-\pi^2Dt}$. At the final time the swept flux form departs from it by at most $1.3\times10^{-3}$ with 100 steps and $7.2\times10^{-4}$ with 200, roughly the halving expected of a first-order time step.

## A severe test: much dissolved oxidant

When dissolved oxidant is scarce, thickness hardly reveals a transport error. A case with much dissolved oxidant does. Measure $y=x-f$ from the outer surface, a coordinate that moves with the oxide, so that $\partial C/\partial t=D\,\partial^2C/\partial y^2$. Let $h\to\infty$, so $C_f=C^*$, and seek growth $X=2\lambda\sqrt{Dt}$ with constant $C_s$. The solution with the right end values is

$$C=C^*+(C_s-C^*)\frac{\operatorname{erf}\left(y/2\sqrt{Dt}\right)}{\operatorname{erf}\lambda}.$$

Here $\dot X=\lambda\sqrt{D/t}$, so $kC_s=N_{ox}\dot X$ requires $k=(\lambda N_{ox}/C_s)\sqrt{D/t}$. This artificial time dependence keeps the nonzero $C_s$ constant, as the assumed solution requires. Differentiating $C$ at $y=X$ and using the interface condition gives

$$\frac{C^*-C_s}{\sqrt\pi\,\operatorname{erf}\lambda}\,e^{-\lambda^2}\sqrt{\frac Dt}
=(k+\dot X)C_s=\lambda(N_{ox}+C_s)\sqrt{\frac Dt},$$

$$C^*-C_s=\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}(\lambda)\,(N_{ox}+C_s).$$

Take $D=N_{ox}=1$, $\lambda=0.5$, $C_s=0.1$ and $\alpha=0.44$. Then $C^*=0.7515$. Between $t=1$ and $t=4$ the thickness grows from 1 to 2. The oxidant stored, found by integrating the profile, and the oxidant received, found by integrating the surface flux over time, are both 1.4124. Of this, 1 is bound and 0.4124 is dissolved.

The complete solver gives final thickness errors of $-0.131\%$, $-0.033\%$ and $-0.008\%$ with 15, 30 and 60 cells, the number of time steps being quadrupled each time. The faulty settings behave differently. With 30 cells:

- Dropping mesh transport in flux form makes the thickness 4.2% too large, although the oxidant balance closes.
- Dropping it in node form makes the thickness 9.2% too large and leaves a balance error of 43% of the oxidant received.
- Keeping mesh motion but dropping the oxide velocity makes the thickness 6.0% too large, again with a closed balance.

None of these errors shrinks between 15 and 30 cells. The thickness errors still rise slightly with refinement, towards about 4.3%, 9.3% and 6.3% on a fully resolved mesh. The sign of the last one can be traced. The correct relative velocity is $u=w+(1-\alpha)\dot X$. Leaving out the second part adds a false flux $(1-\alpha)\dot XC$ towards the silicon, which feeds the reaction. A solver may equally well work in the frame of the oxide, where $v=0$, provided $w$ is measured in that frame too.

## Worked example: silicon in oxygen

The transport parameters are round model values: $D=2000$ µm²/h, $k=2\times10^4$ µm/h, $h=10^6$ µm/h and $C^*=5\times10^4$ µm⁻³. The initial oxide is $X_0=0.02$ µm thick and the time is $t=10$ h. An oxide density of 2.20 g/cm³ gives $N_{ox}=2.2051\times10^{10}$ µm⁻³, and the silicon lattice gives $N_{Si}=4.9940\times10^{10}$ µm⁻³. Therefore

$$\alpha=\frac{2.2051}{4.9940}=0.4415 .$$

Since $C^*/N_{ox}=2.3\times10^{-6}$, filling and storage are negligible for the thickness. The same flux then passes through all three resistances:

$$R=h(C^*-C_f)=\frac{D(C_f-C_s)}X=kC_s
\quad\Rightarrow\quad R=\frac{C^*}{1/h+1/k+X/D}.$$

Insert this into $N_{ox}\dot X=R$ and multiply by $2D(1/h+1/k+X/D)/N_{ox}$:

$$(A+2X)\dot X=B,\qquad A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N_{ox}} .$$

Integration gives the linear-parabolic law $X^2+AX=X_0^2+AX_0+Bt$. For thin oxide, $X\ll A$, growth is linear in time and limited mainly by the reaction here; for $X\gg A$ it is limited by diffusion. The numbers are $A=4000\times5.1\times10^{-5}=0.204$ µm and $B=0.00907$ µm²/h, so

$$X=-0.102+\sqrt{0.102^2+0.0004+0.00408+0.0907}=0.2229\ \text{µm}.$$

The solver gives 0.22260 µm with 200 steps and 0.22277 µm with 400. Growth slows with time and the implicit step uses the rate at its end, so it underestimates. Extrapolating the first-order error away, $2X_{400}-X_{200}$, gives 0.2229 µm, in agreement with the law.

In the 400-step run the oxide grows by 0.2028 µm (202.8 nm), silicon recedes by 0.0895 µm (89.5 nm), and the surface rises by 0.1132 µm. The computed weight of the wafer tests whether the fraction agrees with the densities used. With a silicon density of 2.329 g/cm³, and 1 µm of material of density 1 g/cm³ weighing 100 µg/cm²,

$$100\,(2.20\times0.202766-2.329\times0.089531)=23.76\ \text{µg/cm}^2,$$

which equals the oxygen received through the surface.

**Without expansion.** Keep all parameters but let oxide thickness grow by the silicon recession. The growth law now contains $N_{Si}$ in place of $N_{ox}$, hence $\alpha B$ in place of $B$. Write the correct growth as $G$ and the new one as $G_2$:

$$G(G+2X_0+A)=Bt,\qquad G_2(G_2+2X_0+A)=\alpha Bt .$$

The correct recession $\alpha G$ does not satisfy the second equation, since $\alpha G(\alpha G+2X_0+A)<\alpha G(G+2X_0+A)=\alpha Bt$. Hence $G_2>\alpha G$: the oxide is too thin, resists diffusion too little, and too much silicon is consumed. The solver gives 0.1123 µm instead of 0.0895 µm. The weight change is $100(2.20-2.329)\times0.1123=-1.45$ µg/cm², a loss during oxygen uptake. In the other variant, where the oxide growth is kept right and the recession is set equal to it, the silicon consumed is too large by the factor $1/\alpha=2.26$.

**Without mesh transport.** In node form the false source is $\bar C\,dX$ for each increase $dX$, where $\bar C$ is the mean concentration. From the steady profile, $R=2DC^*/(A+2X)$ and

$$\frac{\bar C}{C^*}=1-\frac{2D/h+X}{A+2X}.$$

With $2D/h=0.004$ µm, integration from 0.02 to 0.2228 µm gives

$$\int\frac{\bar C}{C^*}dX=\frac{0.2028}{2}+\left(\frac A4-\frac{0.004}2\right)\ln\frac{0.6495}{0.2440}=0.1494\ \text{µm}.$$

The true gain, the change of $X\bar C/C^*$, is $0.1450-0.0180=0.1270$ µm. The ratio is 1.18, as the solver finds. The error exceeds the gain because $\bar C$ falls as the film thickens. Compared with bound oxidant the source is at most of order $C^*/N_{ox}$, which is why the thickness does not reveal it.

## Real oxides and the limits of the model

The values of $C^*$ and $B$ have the rough size of dry oxidation near 1000 °C. In steam the dissolved fraction is larger, roughly $10^{-3}$, but still far below the 0.75 of the severe test, so its percentage errors in thickness do not carry over. The fraction $\alpha$ is proportional to oxide density: a density 3% higher raises it from 0.442 to 0.455. Very thin dry oxides grow faster than the linear-parabolic law, which a raised starting thickness can represent only crudely. Near mask edges and corners the oxide flows and carries stress, so $v$ is not uniform and stress can alter $k$ and $D$. The present model gives no size for that change. There $\alpha$ remains a ratio of volumes, not of local thicknesses.

In two or three dimensions, inserting a uniform $c$ into the flux form leaves $c$ times the cell's volume change, minus the volume swept by its faces, plus the net oxide volume flowing out. Swept volumes remove the first two contributions together. The computed oxide velocity must separately have zero net outflow through the same faces.

## Choosing the setting

Use the flux form with swept face velocities, the oxide velocity included, and both $N_{ox}$ and $N_{Si}$ in the boundary motion. Then judge the solver by several measures, since each is blind to some fault:

- A uniform concentration in a closed, moving mesh detects geometric defects in the flux form; the node form would hide them.
- The oxidant balance should be compared with the dissolved gain. Comparison with total uptake hides errors when $C^*\ll N_{ox}$.
- The weight balance detects a silicon fraction that disagrees with the densities used. It does not detect a wrong oxide density if the same value is used throughout.
- A case with large $C^*/N_{ox}$ detects missing transport velocities, which a closed balance can hide.

For a dopant dissolved in the oxide the second measure matters too. Inside the oxide it obeys the same cell equation; its interface condition, segregation between oxide and silicon, is different and is not treated here. In any case, a false source should be compared with the dopant in the oxide, not with the total, because the silicon beneath may hold far more. The numerical output below lists the values used here.

## Calculated quantities

```
SLOSHING MESH, closed slab, 100 steps (dimensionless)
swept velocity, flux form: uniform-state error 1.1e-15, mass error 1.1e-16
swept velocity, node form: uniform-state error 1.1e-15, mass error 1.1e-16
sampled velocity, flux form: uniform-state error 7.2e-03, mass error 4.4e-16
sampled velocity, node form: uniform-state error 1.0e-15, mass error 1.9e-03
error against exact diffusion mode, 100 / 200 steps: 1.31e-03 / 7.21e-04
SIMILARITY BENCHMARK (D = N_ox = 1, t from 1 to 4)
lambda 0.5, C_s 0.1, C* 0.7515, alpha 0.44
exact final thickness 2.0000; oxidant stored 1.412428, received 1.412428
complete solver, 15 cells, 100 steps: thickness error -0.1307 %
complete solver, 30 cells, 400 steps: thickness error -0.0328 %
complete solver, 60 cells, 1600 steps: thickness error -0.0082 %
mesh transport dropped, flux form: thickness error 4.12 % (15 cells), 4.24 % (30 cells); ledger error 4.5e-11 %
mesh transport dropped, node form: thickness error 9.08 % (15 cells), 9.21 % (30 cells); ledger error 43 %
oxide velocity dropped, flux form: thickness error 5.72 % (15 cells), 6.04 % (30 cells); ledger error 5.9e-11 %
SILICON EXAMPLE
D 2000 um^2/h, k 2.0e+04 um/h, h 1.0e+06 um/h, C* 5.0e+04 um^-3
initial oxide 0.02 um, duration 10.0 h, oxide density 2.20 g/cm^3, silicon density 2.3290 g/cm^3
N_si 4.9940e+10 um^-3, N_ox 2.2051e+10 um^-3, C*/N_ox 2.268e-06
A 0.2040 um, B 0.009070 um^2/h
thickness, 200 / 400 steps: 0.222597 / 0.222766 um
thickness, extrapolated / linear-parabolic law: 0.222936 / 0.222937 um
400 steps: oxide grown 0.202766 um, silicon consumed 0.089531 um, surface rise 0.113236 um
silicon fraction 0.44155, molar-volume ratio 0.44155, expansion factor 2.2648
oxidant received 4.47115e+09 um^-2, dissolved gain 6.3480e+03 um^-2
ledger error / dissolved gain 3.5e-09
weight gain 23.7570 ug/cm^2, oxygen received 23.7570 ug/cm^2
no expansion: oxide grown 0.112307 um, silicon consumed 0.112307 um (25.4 % more)
no expansion: reacted oxygen held by real-density oxide 44.15 %
no expansion: weight change -1.4487 ug/cm^2, oxygen received 29.8005 ug/cm^2
mesh transport dropped, node form: relative thickness change 4.8e-07, ledger error / dissolved gain 1.176
```
